# Composing Scattering Matrices for Tiny Transmissions through a Thick Oxide: a numerical check

```python
"""Tiny transmissions through a thick oxide: scattering matrices versus
transfer-matrix products.

Result under test: in one channel, away from sharp resonances, composing
flux-normalised slice scattering matrices keeps the RELATIVE accuracy of a
transmission T far below machine precision eps. With coupled channels it does
so for the total T of the uniform barrier below, but not for the weak
eigenchannel, and not for the total T in general: for two thick barriers in
series with exchanged decay constants the composed total can be far too large.
The stored transfer-matrix product M loses det M = 1 (its flux law) by about
eps/T. In one channel 1/M22 still gives T; with coupled channels of unequal
decay the inverse of the block M22 fails as well.

Symbols: psi and u = psi'/m are continuous; m is in free-electron masses,
lengths in nm, energies in eV. Reference waves a (rightward), b (leftward):
psi = (a+b)/sqrt(q), u = i sqrt(q) (a-b), with q > 0 arbitrary (1/nm).
A scattering matrix is stored as (r, t, tp, rp): r, t for incidence from the
left, rp, tp for incidence from the right.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc

mp.mp.dps = 50
EPS = np.finfo(float).eps
H = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m0), eV nm^2

# Rough typical values for electrons at Si/SiO2, chosen as model inputs
BARRIER = 3.1        # eV above the silicon band edge
M_OX = 0.5           # oxide tunnelling mass
M_SI = 0.92          # silicon mass along the tunnelling direction
M_SI_T = 0.19        # silicon transverse mass
ENERGY = 0.1         # eV above the left band edge
FIELD = 0.2          # eV/nm, i.e. 2 MV/cm
THICK = 8.0          # nm
PER_NM = 50          # slices per nm
Q_REF = 10.0         # reference admittance, 1/nm
GAP_OX = 9.0         # eV, oxide gap
EPS_OX, EPS_SI, EPS_OPT = 3.9, 11.7, 2.15   # relative permittivities
BREAKDOWN = 10.0     # MV/cm


def step_piece(q1, q2, n):
    """Change of wave admittance q1 -> q2 for n channels: (S, M)."""
    one = np.eye(n, dtype=complex)
    r = (q1 - q2) / (q1 + q2)
    t = 2 * np.sqrt(q1 * q2) / (q1 + q2)
    s = np.sqrt(q2 / q1)
    p, d = (s + 1 / s) / 2, (s - 1 / s) / 2
    M = np.block([[p * one, d * one], [d * one, p * one]])
    return (r * one, t * one, t * one, -r * one), M


def slice_piece(width, mass, V, energy, q):
    """Uniform slice with symmetric potential matrix V: (S, M)."""
    lam, U = np.linalg.eigh(V - energy * np.eye(len(V)))
    k2 = mass * lam / H
    kappa = np.sqrt(k2 + 0j)
    C = np.cosh(kappa * width).real
    sh = (np.sinh(kappa * width) / kappa).real
    alpha, beta = mass * q * sh, k2 * sh / (mass * q)
    D = C - 0.5j * (alpha - beta)
    G = 0.5j * (alpha + beta)

    def full(f):
        return (U * f) @ U.T

    t, r = full(1 / D), full(-G / D)
    M = np.block([[full(D.conj()), full(-G)], [full(G), full(D)]])
    return (r, t, t, r), M


def compose_scattering(pieces):
    """Multiple-reflection composition; also the smallest |det(1-r'r)|."""
    total = pieces[0][0]
    smallest = np.inf
    one = np.eye(len(total[0]))
    for (rB, tB, tpB, rpB), _ in pieces[1:]:
        rA, tA, tpA, rpA = total
        inner = one - rpA @ rB
        smallest = min(smallest, abs(np.linalg.det(inner)))
        X = np.linalg.inv(inner)
        Y = np.linalg.inv(one - rB @ rpA)
        total = (rA + tpA @ Y @ rB @ tA, tB @ X @ tA,
                 tpA @ Y @ tpB, rpB + tB @ X @ rpA @ tpB)
    return total, smallest


def compose_transfer(pieces):
    """Naive product of transfer matrices."""
    M = pieces[0][1]
    for _, Mj in pieces[1:]:
        M = Mj @ M
    return M


def image_energy(z, d):
    """Image energy (eV) of a charge in a slab between two electrodes."""
    k = (EPS_OPT - EPS_SI) / (EPS_OPT + EPS_SI)
    pref = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / (4 * EPS_OPT)
    w = np.zeros_like(z)
    for n in range(40):
        w += k**(2*n + 1) * (1 / (n*d + z) + 1 / ((n + 1)*d - z))
        w += 2 * k**(2*n + 2) / ((n + 1) * d)
    return pref * w


def oxide(thickness=THICK, n=None, energy=ENERGY, m_ox=M_OX, m_si=M_SI,
          shift=0.0, image=False, franz=False, q=Q_REF):
    """Pieces of the tilted barrier and the data that define it."""
    n = n or int(round(thickness * PER_NM))
    h = thickness / n
    z = (np.arange(n) + 0.5) * h
    V = BARRIER + shift - FIELD * z
    if image:      # clipped at the line joining the electrode band edges
        V = np.maximum(V + image_energy(z, thickness), -FIELD * z)
    mass = np.full(n, m_ox)
    if franz:      # two-band dispersion: kappa^2 ~ phi (1 - phi/gap)
        mass = m_ox * (1 - (V - energy) / GAP_OX)
    qL = np.sqrt(m_si * energy / H) / m_si
    qR = np.sqrt(m_si * (energy + FIELD * thickness) / H) / m_si
    pieces = [step_piece(qL, q, 1)]
    pieces += [slice_piece(h, mj, np.array([[v]]), energy, q)
               for mj, v in zip(mass, V)]
    pieces.append(step_piece(q, qR, 1))
    return pieces, (V, mass, h, qL, qR, energy)


def transmission(**options):
    S, _ = compose_scattering(oxide(**options)[0])
    return abs(S[1][0, 0])**2


def incident_to_T(psi, u, qL, qR):
    """T from psi and u at the left contact, for unit outgoing wave."""
    A = (psi + u / (1j * mp.mpf(qL))) / 2
    return mp.mpf(qR) / mp.mpf(qL) / abs(A)**2


def reference_sliced(V, mass, h, qL, qR, energy):
    """50-digit integration of (psi, u) from the exit to the entrance."""
    psi, u = mp.mpc(1), mp.mpc(0, qR)
    h, energy = mp.mpf(h), mp.mpf(energy)
    for v, m in zip(V[::-1], mass[::-1]):
        m = mp.mpf(float(m))
        kap = mp.sqrt(mp.mpc(m * (mp.mpf(float(v)) - energy) / mp.mpf(H)))
        c, s = mp.cosh(kap * h), mp.sinh(kap * h)
        psi, u = c*psi - m/kap*s*u, -kap/m*s*psi + c*u
    return incident_to_T(psi, u, qL, qR)


def reference_airy(thickness, qL, qR):
    """Continuous tilted barrier solved with Airy functions."""
    F, m = mp.mpf(FIELD), mp.mpf(M_OX)
    g = mp.cbrt(m * F / mp.mpf(H))
    turning = (mp.mpf(BARRIER) - mp.mpf(ENERGY)) / F
    x = g * (turning - mp.mpf(thickness))
    psi, slope = mp.mpc(1), -m * mp.mpc(0, qR) / g
    cA = mp.pi * (psi * mp.airybi(x, derivative=1) - slope * mp.airybi(x))
    cB = mp.pi * (slope * mp.airyai(x) - psi * mp.airyai(x, derivative=1))
    x = g * turning
    psi0 = cA * mp.airyai(x) + cB * mp.airybi(x)
    u0 = -g / m * (cA * mp.airyai(x, derivative=1)
                   + cB * mp.airybi(x, derivative=1))
    return incident_to_T(psi0, u0, qL, qR)


print("INPUTS (rough Si/SiO2 regime)")
print(f"barrier {BARRIER} eV, energy {ENERGY} eV, field {FIELD*10:.1f} MV/cm")
print(f"masses: oxide {M_OX}, silicon {M_SI}; slice {1/PER_NM:.3f} nm")
print(f"machine epsilon {EPS:.2e}")

# One channel: three routes to T against the 50-digit reference
print("ONE CHANNEL: relative errors of T, and |det M - 1|")
print("d/nm  T          err S    err 1/M22  |det M-1|  T forward")
for d in (1.0, 2.0, 4.0, 6.0, 8.0):
    pieces, data = oxide(thickness=d)
    S, smallest = compose_scattering(pieces)
    M = compose_transfer(pieces)
    T_ref = reference_sliced(*data)
    T_S = abs(S[1][0, 0])**2
    T_short = 1 / abs(M[1, 1])**2
    # stored entries combined in 50 digits: only the entries are at fault
    m11, m12, m21, m22 = [mp.mpc(complex(x)) for x in M.ravel()]
    det_loss = float(abs(m11*m22 - m12*m21 - 1))
    T_forward = float(abs(m11 - m12*m21/m22)**2)
    err_S = float(abs(T_S / T_ref - 1))
    err_short = float(abs(T_short / T_ref - 1))
    print(f"{d:3.0f}  {T_S:.4e}  {err_S:.1e}  {err_short:.1e}"
          f"    {det_loss:.1e}    {T_forward:.2e}")
    assert err_S < 1e-11 and err_short < 1e-11
    if d >= 2:
        assert 1e-3 < det_loss / (EPS / T_S) < 1e3
T_base = T_S
R_S = abs(S[0][0, 0])**2
R_M = abs(M[1, 0] / M[1, 1])**2
assert abs(R_S + T_S - 1) < 1e-12 and abs(R_M + T_short - 1) < 1e-12
assert R_M + T_forward > 2                 # false flux leaves the barrier
assert abs(abs(S[2][0, 0])**2 / T_S - 1) < 1e-11    # reciprocity
assert smallest > 0.3
print(f"8 nm: |M22| = {abs(M[1, 1]):.3e}, eps/T = {EPS/T_S:.2e}")
print(f"8 nm: |R+T-1| from S = {abs(R_S + T_S - 1):.1e}")
print(f"8 nm: R + T forward from M = {R_M + T_forward:.2e}")
print(f"8 nm: smallest |1 - r'r| = {smallest:.3f}")

# Arbitrary reference admittance, and an energy above the barrier top
q_shift = abs(transmission(q=2.0) / T_base - 1)
assert q_shift < 1e-11
pieces, data = oxide(energy=4.0)
S_high, _ = compose_scattering(pieces)
T_high = abs(S_high[1][0, 0])**2
err_high = float(abs(T_high / reference_sliced(*data) - 1))
assert err_high < 1e-11
assert abs(T_high + abs(S_high[0][0, 0])**2 - 1) < 1e-11
print(f"change of T for q = 2 instead of {Q_REF:.0f} 1/nm: {q_shift:.1e}")
print(f"energy 4.0 eV: T = {T_high:.5f}, relative error {err_high:.1e}")

# Slicing error against the continuous barrier: the leading error is h^2 and
# the next h^4, so the ratio on halving h must close in on 4
_, data = oxide()
T_airy = reference_airy(THICK, data[3], data[4])
print(f"SLICING, 8 nm: Airy T = {float(T_airy):.6e}")
errors = []
for n in (50, 100, 200, 400, 800):
    errors.append(float(abs(transmission(n=n) / T_airy - 1)))
    print(f"N = {n:3d}: relative error of T {errors[-1]:.3e}")
ratios = [a / b for a, b in zip(errors, errors[1:])]
print("error ratios on halving: " + ", ".join(f"{x:.3f}" for x in ratios))
distance = [abs(x - 4) for x in ratios]
assert all(b < a / 2 for a, b in zip(distance, distance[1:]))
assert distance[-1] < 0.05

# Two coupled channels, uniform barrier, identical leads
V2 = np.array([[3.0, 0.5], [0.5, 6.0]])
d2, n2 = 20.0, 400
q_lead = data[3]
piece = slice_piece(d2 / n2, M_OX, V2, ENERGY, Q_REF)
pieces = [step_piece(q_lead, Q_REF, 2)] + [piece] * n2
pieces.append(step_piece(Q_REF, q_lead, 2))
S2, _ = compose_scattering(pieces)
M2 = compose_transfer(pieces)
T2_S = np.sum(abs(S2[1])**2)
T2_M = np.sum(abs(np.linalg.inv(M2[2:, 2:]))**2)
kap = np.sqrt(M_OX * (np.linalg.eigvalsh(V2) - ENERGY) / H)
p = kap / M_OX
T_eigen = 1 / (1 + ((p**2 + q_lead**2) / (2*p*q_lead)
                    * np.sinh(kap * d2))**2)
T2_exact = T_eigen.sum()
weak = np.linalg.svd(S2[1], compute_uv=False)[-1]**2
err2 = abs(T2_S / T2_exact - 1)
assert err2 < 1e-10
assert abs(T2_M / T2_exact - 1) > 0.9
assert abs(weak / T_eigen[1] - 1) > 0.9
print(f"TWO CHANNELS: {d2:.0f} nm, {n2} slices, diagonal barriers "
      f"{V2[0, 0]:.0f}, {V2[1, 1]:.0f} eV")
print(f"coupling {V2[0, 1]} eV; difference of kappa*d = "
      f"{(kap[1] - kap[0])*d2:.2f}")
print(f"total T analytic {T2_exact:.4e}")
print(f"total T from S   {T2_S:.4e}, relative error {err2:.1e}")
print(f"total T from inverse of M22 {T2_M:.4e}")
print(f"weak eigenchannel: analytic {T_eigen[1]:.2e}, from S {weak:.2e}")

# Sizes of neglected effects for the 8 nm example
kT = sc.k * 300 / sc.e
F_si = FIELD * EPS_OX / EPS_SI                          # eV/nm in silicon
level = -float(mp.airyaizero(1)) * (H / M_SI * F_si**2)**(1 / 3)
cases = [
    ("image force", dict(image=True)),
    ("two-band oxide dispersion", dict(franz=True)),
    ("oxide mass 0.42", dict(m_ox=0.42)),
    ("silicon mass 0.19", dict(m_si=M_SI_T)),
    ("in-plane energy kT, 300 K", dict(shift=-kT*(1 - M_SI_T/M_OX))),
    ("energy at triangular-well level", dict(energy=level)),
    ("thickness 7.7 nm", dict(thickness=7.7)),
]
print("NEGLECTED EFFECTS, 8 nm: factor on T")
for name, options in cases:
    print(f"{name}: {transmission(**options)/T_base:.3g}")
sheet = EPS_OX * sc.epsilon_0 * FIELD * 1e9 / sc.e      # 1/m^2
fermi = sheet * np.pi * sc.hbar**2 / (2 * M_SI_T * sc.m_e) / sc.e
momentum = np.sqrt(2 * M_SI * sc.m_e * ENERGY * sc.e)
attempt = sc.e * F_si * 1e9 / (2 * momentum)            # 1/s
rate = sheet * 1e-4 * attempt * T_base                  # 1/(cm^2 s)
coverage = 1e10 * 1e-15      # rough traps per cm^2 times capture area cm^2
print(f"triangular-well level {level:.3f} eV; kT {kT:.4f} eV")
print(f"sheet density {sheet*1e-4:.2e} cm^-2, Fermi energy {fermi:.4f} eV")
print(f"field / rough breakdown field: {FIELD*10/BREAKDOWN:.2f}")
print(f"attempt frequency {attempt:.2e} 1/s")
print(f"ideal current density {sc.e*rate:.2e} A/cm^2")
print(f"mean wait per electron and cm^2: {1/rate/sc.year:.2e} years")
print(f"crude trap-assisted / direct (coverage {coverage:.0e}): "
      f"{coverage/np.sqrt(T_base):.1e}")
print("all good")
```

Output:

```
INPUTS (rough Si/SiO2 regime)
barrier 3.1 eV, energy 0.1 eV, field 2.0 MV/cm
masses: oxide 0.5, silicon 0.92; slice 0.020 nm
machine epsilon 2.22e-16
ONE CHANNEL: relative errors of T, and |det M - 1|
d/nm  T          err S    err 1/M22  |det M-1|  T forward
  1  2.1143e-06  2.9e-15  5.2e-16    2.3e-11    2.11e-06
  2  1.8344e-11  1.5e-15  1.2e-15    3.0e-06    1.83e-11
  4  4.3335e-21  4.4e-15  1.1e-15    1.1e+04    5.11e-13
  6  6.4195e-30  4.4e-15  2.6e-15    2.9e+13    5.23e-03
  8  7.7466e-38  6.5e-15  5.1e-15    4.8e+21    1.80e+06
8 nm: |M22| = 3.593e+18, eps/T = 2.87e+21
8 nm: |R+T-1| from S = 1.6e-15
8 nm: R + T forward from M = 1.80e+06
8 nm: smallest |1 - r'r| = 0.990
change of T for q = 2 instead of 10 1/nm: 4.4e-16
energy 4.0 eV: T = 0.96816, relative error 4.0e-16
SLICING, 8 nm: Airy T = 7.746551e-38
N =  50: relative error of T 1.513e-04
N = 100: relative error of T 4.420e-05
N = 200: relative error of T 1.149e-05
N = 400: relative error of T 2.901e-06
N = 800: relative error of T 7.271e-07
error ratios on halving: 3.423, 3.846, 3.961, 3.990
TWO CHANNELS: 20 nm, 400 slices, diagonal barriers 3, 6 eV
coupling 0.5 eV; difference of kappa*d = 55.55
total T analytic 6.5175e-107
total T from S   6.5175e-107, relative error 1.0e-14
total T from inverse of M22 7.7452e-121
weak eigenchannel: analytic 1.77e-155, from S 1.02e-140
NEGLECTED EFFECTS, 8 nm: factor on T
image force: 69.4
two-band oxide dispersion: 7.87e+04
oxide mass 0.42: 1.13e+03
silicon mass 0.19: 1.8
in-plane energy kT, 300 K: 1.38
energy at triangular-well level: 2.24
thickness 7.7 nm: 13.3
triangular-well level 0.133 eV; kT 0.0259 eV
sheet density 4.31e+12 cm^-2, Fermi energy 0.0272 eV
field / rough breakdown field: 0.20
attempt frequency 3.26e+13 1/s
ideal current density 1.74e-30 A/cm^2
mean wait per electron and cm^2: 2.91e+03 years
crude trap-assisted / direct (coverage 1e-05): 3.6e+13
all good
```
